# Bridging probability of a two-row site-percolation strip, with a resist example: test program

```python
"""
Site percolation along a strip of two rows and L columns (square lattice).
Each site is occupied with probability p, independently; q = 1 - p.
P_L = probability that an occupied path joins the first and last columns.
Result under test: P_(L+1)/P_L tends to
    lambda = (p + sqrt(p^2 + 4 p^3 q)) / 2,
and, with s = sqrt(1 + 4 p q), lam_pm = p (1 +- s)/2,
    P_L = A_plus lam_plus^L + A_minus lam_minus^L,
    A_pm = (s +- (3 - 2p)) / (2 s).
The reference side enumerates every occupation and flood-fills it.
The example treats undissolved resist cells that bridge an exposed space.
"""
from fractions import Fraction
import math
import numpy as np
from scipy import constants
from scipy.stats import poisson


def flood_all(rows, cols, links):
    """All occupations as bit masks, and the reached sites of the last column.
    Site number = column*rows + row; a link is (shift, source rows)."""
    n = rows * cols
    occupied = np.arange(1 << n, dtype=np.int64)
    reached = occupied & ((1 << rows) - 1)
    moves = [(shift, sum(1 << (c * rows + r) for c in range(cols) for r in src))
             for shift, src in links]
    while True:
        new = reached.copy()
        for shift, src in moves:
            new |= (((new & src) << shift) | ((new >> shift) & src)) & occupied
        if np.array_equal(new, reached):
            return occupied, reached >> (n - rows)
        reached = new


def count_by_size(occupied, chosen, n):
    size = np.zeros(len(occupied), dtype=np.int64)
    for i in range(n):
        size += (occupied >> i) & 1
    return [int(c) for c in np.bincount(size[chosen], minlength=n + 1)]


def probability(counts, p):
    n = len(counts) - 1
    return sum(c * p**k * (1 - p)**(n - k) for k, c in enumerate(counts))


def roots(p):
    s = math.sqrt(1 + 4 * p * (1 - p))
    return p * (1 + s) / 2, p * (1 - s) / 2


def decay_factor(p):
    return (p + math.sqrt(p**2 + 4 * p**3 * (1 - p))) / 2


def amplitudes(p):
    s = math.sqrt(1 + 4 * p * (1 - p))
    return (s + 3 - 2 * p) / (2 * s), (s - 3 + 2 * p) / (2 * s)


def bridge_formula(p, cols):
    (lp, lm), (ap, am) = roots(p), amplitudes(p)
    return ap * lp**cols + am * lm**cols


def column_matrix(p):
    q = 1 - p
    return np.array([[p * p, p * p], [2 * p * q, p * q]])


# ---------- enumeration against the recursion, as polynomial identities
TWO_ROWS = [(2, (0, 1)), (1, (0,))]
MAX_COLS = 10
counts = {}
for cols in range(1, MAX_COLS + 1):
    occ, last = flood_all(2, cols, TWO_ROWS)
    counts[cols] = count_by_size(occ, last > 0, 2 * cols)
    if cols == 6:
        both6 = count_by_size(occ, last == 3, 12)
        single6 = count_by_size(occ, (last == 1) | (last == 2), 12)
# degree is at most 20, so agreement at 21 points proves each identity
for j in range(1, 22):
    p = Fraction(j, 22)
    older, newer = Fraction(1), 2 * p - p * p
    for cols in range(1, MAX_COLS + 1):
        assert probability(counts[cols], p) == newer
        older, newer = newer, p * newer + p**3 * (1 - p) * older

# ---------- state probabilities, closed form, limiting ratio
grid = [0.05 * j for j in range(1, 20)]
gains = []
for p in grid:
    state = np.linalg.matrix_power(column_matrix(p), 6) @ np.array([1.0, 0.0])
    assert np.allclose(state, [probability(both6, p), probability(single6, p)],
                       rtol=1e-11, atol=0)
    for cols in counts:
        assert math.isclose(bridge_formula(p, cols),
                            probability(counts[cols], p), rel_tol=1e-11)
    ratio = probability(counts[10], p) / probability(counts[9], p)
    # remaining finite-length error is below 3e-8 for every p
    assert abs(ratio / decay_factor(p) - 1) < 1e-7
    eig = np.sort(np.linalg.eigvals(column_matrix(p)).real)
    assert abs(eig[0] / eig[1]) <= (math.sqrt(2) - 1) / (math.sqrt(2) + 1) + 1e-12
    gains.append(ratio / p)
assert abs(grid[int(np.argmax(gains))] - 0.5) < 1e-9


def enumerated_ratio(p):
    return probability(counts[10], p) / probability(counts[9], p)


small = 1e-3
sparse_coefficient = (enumerated_ratio(small) / small - 1) / small
dense_coefficient = (1 - enumerated_ratio(1 - small)) / small**2
assert abs(sparse_coefficient - 1) < 0.01   # next order is about 2*small
assert abs(dense_coefficient - 3) < 0.03    # next order is about 6*small

print("STRIP LAW AT p = 0.5")
print(f"lambda = {decay_factor(0.5):.8f}")
print(f"second root = {roots(0.5)[1]:.8f}")
print(f"A_plus = {amplitudes(0.5)[0]:.6f}, A_minus = {amplitudes(0.5)[1]:.6f}")
for cols in (1, 2, 3, 4, 9):
    r = probability(counts[cols + 1], 0.5) / probability(counts[cols], 0.5)
    print(f"enumerated P_{cols+1}/P_{cols} = {r:.8f}")
print(f"largest lambda/p = {max(gains):.6f} at p = {grid[int(np.argmax(gains))]:.2f}")
print(f"largest |second root/lambda| = {abs(roots(0.5)[1])/roots(0.5)[0]:.6f}")
print(f"(lambda/p-1)/p at p=0.001: {sparse_coefficient:.4f}")
print(f"(1-lambda)/q^2 at q=0.001: {dense_coefficient:.4f}")

# ---------- example: lengths in nm, dose in mJ/cm2
wavelength, film, space, pitch = 13.5, 28.0, 20.0, 40.0
absorption, cell, needed, main_dose = 0.005, 4.0, 4, 60.0
photon_J = constants.h * constants.c / (wavelength * 1e-9)
columns = round(space / cell)


def mean_absorbed(dose, edge=cell, depth=None):
    """Mean photons absorbed in a cube; default depth is the bottom layer."""
    depth = film - edge if depth is None else depth
    photons_per_nm2 = dose * 1e-3 / 1e14 / photon_J
    return (photons_per_nm2 * edge**2 * math.exp(-absorption * depth)
            * (1 - math.exp(-absorption * edge)))


def stay_probability(mean, threshold=needed):
    return float(poisson.cdf(threshold - 1, mean))


strips = 1e14 / (pitch * 2 * cell)
print("EXAMPLE: EUV RESIST, BOTTOM LAYER")
print(f"wavelength {wavelength} nm, photon energy {photon_J/constants.e:.2f} eV")
print(f"film {film:.0f} nm, space {space:.0f} nm, pitch {pitch:.0f} nm")
print(f"absorption {absorption*1000:.1f} per um, cell edge {cell:.0f} nm")
print(f"photons needed per cell {needed}, columns {columns}")
print(f"two-row strips per cm2 = {strips:.4e}")
for dose in (30.0, 45.0, main_dose):
    mean = mean_absorbed(dose)
    p = stay_probability(mean)
    lam = decay_factor(p)
    P = bridge_formula(p, columns)
    assert math.isclose(P, probability(counts[columns], p), rel_tol=1e-10)
    print(f"dose {dose:.0f} mJ/cm2: mean absorbed photons {mean:.3f}")
    print(f"  p = {p:.5e}, lambda = {lam:.5e}")
    print(f"  lambda/p = {lam/p:.5f}, A_plus = {amplitudes(p)[0]:.5f}")
    print(f"  decay length = {-cell/math.log(lam):.4f} nm")
    print(f"  P_{columns} = {P:.4e}, bridges per cm2 = {strips*P:.4e}")
print(f"one column less at {main_dose:.0f} mJ/cm2: P times "
      f"{bridge_formula(p, columns-1)/P:.1f}")

# ---------- neglected effects at the main dose (p, P, mean of last dose)
# lower dose towards the line edges: sinusoidal image, equal to 1 at centre
contrast = 0.8
x = (np.arange(columns) - (columns - 1) / 2) * cell
image = (1 + contrast * np.cos(2 * np.pi * x / pitch)) / (1 + contrast)
p_columns = [stay_probability(mean * i) for i in image]
state = np.array([1.0, 0.0])
for pc in p_columns:
    state = column_matrix(pc) @ state
P_profile = state.sum()
occ, last = flood_all(2, columns, TWO_ROWS)
weight = np.ones(len(occ))
for site in range(2 * columns):
    pc = p_columns[site // 2]
    weight *= np.where((occ >> site) & 1, pc, 1 - pc)
assert math.isclose(P_profile, weight[last > 0].sum(), rel_tol=1e-10)

# random acid number: Poisson yield per photon, same threshold on average
acid_yield = 3
photons = np.arange(0, 100)
p_acid = float(np.sum(poisson.pmf(photons, mean)
                      * poisson.cdf(needed * acid_yield - 1, acid_yield * photons)))

# events that count in two neighbouring cells of a straight row
shared = 0.15


def row_with_shared_events(cols):
    s = np.arange(needed)
    weights = poisson.pmf(s, shared * mean)
    own = poisson.cdf(needed - 1 - s[:, None] - s[None, :], mean * (1 - 2 * shared))
    v = weights.copy()
    for _ in range(cols):
        v = (v @ own) * weights
    return float(v.sum())


s = np.arange(needed)
pair = np.sum(poisson.pmf(s, shared * mean)
              * poisson.cdf(needed - 1 - s, mean * (1 - shared))**2)
assert math.isclose(row_with_shared_events(1), p, rel_tol=1e-9)
assert math.isclose(row_with_shared_events(2), pair, rel_tol=1e-9)

# corner contacts: the strip is crossed when no column is empty
corner = TWO_ROWS + [(3, (0,)), (1, (1,))]
occ, last = flood_all(2, columns, corner)
P_corner = probability(count_by_size(occ, last > 0, 2 * columns), p)
assert math.isclose(P_corner, (2 * p - p * p)**columns, rel_tol=1e-10)

# four rows side by side, and a section of two rows by two layers
occ, last = flood_all(4, columns, [(4, (0, 1, 2, 3)), (1, (0, 1, 2))])
P_four = probability(count_by_size(occ, last > 0, 4 * columns), p)
occ, last = flood_all(4, columns, [(4, (0, 1, 2, 3)), (1, (0, 2)), (2, (0, 1))])
P_block = probability(count_by_size(occ, last > 0, 4 * columns), p)

# all layers of the film, each taken as separate strips
layers = round(film / cell)
P_layers = sum(bridge_formula(stay_probability(
    mean_absorbed(main_dose, depth=k * cell)), columns) for k in range(layers))

P_low_dose = bridge_formula(stay_probability(0.95 * mean), columns)

# larger cell with the same needed photon density, rounded up
edge2 = 5.0
needed2 = math.ceil(needed * (edge2 / cell)**3)
p2 = stay_probability(mean_absorbed(main_dose, edge2), needed2)
density2 = 1e14 / (pitch * 2 * edge2) * bridge_formula(p2, round(space / edge2))

print(f"NEGLECTED EFFECTS AT {main_dose:.0f} mJ/cm2 (factor on bridging)")
print(f"image contrast {contrast}: edge-column dose {image[0]:.4f} of centre")
print(f"  edge-column p = {p_columns[0]:.4e}, factor {P_profile/P:.1f}")
print(f"  bridges per cm2 with image = {strips*P_profile:.4e}")
print(f"acid yield {acid_yield} per photon: p = {p_acid:.4e}, "
      f"factor {bridge_formula(p_acid, columns)/P:.1f}")
print(f"shared events {shared:.2f} per neighbour: factor "
      f"{row_with_shared_events(columns)/p**columns:.2f} (straight row)")
print(f"corner contacts: factor {P_corner/P:.3f}")
print(f"four rows against two separate strips: factor {P_four/(2*P):.5f}")
print(f"2x2 section against two separate strips: factor {P_block/(2*P):.5f}")
print(f"all {layers} layers against bottom layer: factor {P_layers/P:.3f}")
print(f"dose 5% lower: factor {P_low_dose/P:.3f}")
print(f"cell {edge2:.0f} nm, {needed2} photons needed: p = {p2:.4e}")
print(f"  bridges per cm2 = {density2:.4e}, factor {density2/(strips*P):.4f}")
print("no test failed")
```

It prints:

```
STRIP LAW AT p = 0.5
lambda = 0.60355339
second root = -0.10355339
A_plus = 1.207107, A_minus = -0.207107
enumerated P_2/P_1 = 0.58333333
enumerated P_3/P_2 = 0.60714286
enumerated P_4/P_3 = 0.60294118
enumerated P_5/P_4 = 0.60365854
enumerated P_10/P_9 = 0.60355337
largest lambda/p = 1.207107 at p = 0.50
largest |second root/lambda| = 0.171573
(lambda/p-1)/p at p=0.001: 0.9980
(1-lambda)/q^2 at q=0.001: 2.9940
EXAMPLE: EUV RESIST, BOTTOM LAYER
wavelength 13.5 nm, photon energy 91.84 eV
film 28 nm, space 20 nm, pitch 40 nm
absorption 5.0 per um, cell edge 4 nm
photons needed per cell 4, columns 5
two-row strips per cm2 = 3.1250e+11
dose 30 mJ/cm2: mean absorbed photons 5.729
  p = 1.77076e-01, lambda = 1.99930e-01
  lambda/p = 1.12906, A_plus = 1.55150
  decay length = 2.4848 nm
  P_5 = 4.9561e-04, bridges per cm2 = 1.5488e+08
dose 45 mJ/cm2: mean absorbed photons 8.593
  p = 2.82203e-02, lambda = 2.89741e-02
  lambda/p = 1.02671, A_plus = 1.89714
  decay length = 1.1295 nm
  P_5 = 3.8739e-08, bridges per cm2 = 1.2106e+04
dose 60 mJ/cm2: mean absorbed photons 11.458
  p = 3.47389e-03, lambda = 3.48588e-03
  lambda/p = 1.00345, A_plus = 1.98627
  decay length = 0.7068 nm
  P_5 = 1.0224e-12, bridges per cm2 = 3.1948e-01
one column less at 60 mJ/cm2: P times 286.9
NEGLECTED EFFECTS AT 60 mJ/cm2 (factor on bridging)
image contrast 0.8: edge-column dose 0.6929 of centre
  edge-column p = 4.4155e-02, factor 703.7
  bridges per cm2 with image = 2.2481e+02
acid yield 3 per photon: p = 1.2424e-02, factor 600.3
shared events 0.15 per neighbour: factor 43.07 (straight row)
corner contacts: factor 15.698
four rows against two separate strips: factor 1.00521
2x2 section against two separate strips: factor 1.01042
all 7 layers against bottom layer: factor 1.681
dose 5% lower: factor 8.793
cell 5 nm, 8 photons needed: p = 1.4530e-04
  bridges per cm2 = 2.2294e-04, factor 0.0007
no test failed
```
